# The stability bound on the linear magnetoelectric coefficient: a numerical check

```python
# Result under test: if the fields couple linearly to the internal variables of
# a body that is stable at fixed internal fields E and H, the static response
# matrix X is positive, and therefore
#   X_eb^2 <= X_ee X_bb,   in SI form (c alpha)^2 <= chi_e chi_m.
# X_ee = dP/dE, X_bb = dM/db, X_eb = dM/dE = dP/db, with b = mu0 H;
# chi_e, chi_m: SI susceptibilities; alpha = mu0 dM/dE: magnetoelectric coefficient.
# Example: mean-field model of a CrI3 bilayer with antiparallel layers.
# Model units: eV, angstrom, V/angstrom, tesla; dipoles in e angstrom and eV/T.
import math
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.optimize import brentq

# ---- algebra: stored energy at the field choice that minimizes it ----
xe, xb, xm, b = sp.symbols("xe xb xm b", real=True)
X_sym = sp.Matrix([[xe, xm], [xm, xb]])
moments = X_sym * sp.Matrix([-xm * b / xe, b])
stored = (moments.T * X_sym.inv() * moments)[0] / 2
assert sp.simplify(stored - b**2 * (xb - xm**2 / xe) / 2) == 0


def response_from_energy(free_energy, h):
    """Minus the second derivatives of a free energy of two fields at zero."""
    f0 = free_energy(0, 0)
    ee = -(free_energy(h, 0) - 2 * f0 + free_energy(-h, 0)) / h**2
    bb = -(free_energy(0, h) - 2 * f0 + free_energy(0, -h)) / h**2
    eb = -(free_energy(h, h) - free_energy(h, -h)
           - free_energy(-h, h) + free_energy(-h, -h)) / (4 * h**2)
    return ee, bb, eb


# ---- random quantum systems with linear coupling to both fields ----
rng = np.random.default_rng(4)
temperature = 0.5


def random_hermitian(n=5):
    g = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    return (g + g.conj().T) / 2


def static_response(h0, op_a, op_b):
    """Isothermal response from the eigenstates of the field-free system."""
    e, u = np.linalg.eigh(h0)
    w = np.exp(-(e - e[0]) / temperature)
    w /= w.sum()
    a, bb = u.conj().T @ op_a @ u, u.conj().T @ op_b @ u
    gap = e[None, :] - e[:, None]
    np.fill_diagonal(gap, 1.0)
    kernel = (w[:, None] - w[None, :]) / gap
    np.fill_diagonal(kernel, w / temperature)
    mean_a, mean_b = w @ np.diag(a).real, w @ np.diag(bb).real
    return np.sum(kernel * a * bb.T).real - mean_a * mean_b / temperature


quantum_ratios = []
for _ in range(200):
    h0, p_op = random_hermitian(), random_hermitian()
    m_op = p_op + rng.uniform(0.1, 1.0) * random_hermitian()

    def thermal_energy(e_field, b_field):
        e = np.linalg.eigvalsh(h0 - e_field * p_op - b_field * m_op)
        return e[0] - temperature * np.log(np.exp(-(e - e[0]) / temperature).sum())

    ee, bb, eb = response_from_energy(thermal_energy, 3e-4)
    formula = [static_response(h0, *ops) for ops in
               ((p_op, p_op), (m_op, m_op), (p_op, m_op))]
    assert np.allclose([ee, bb, eb], formula, rtol=1e-4, atol=1e-4)
    assert ee > 0 and bb > 0
    quantum_ratios.append(eb**2 / (ee * bb))
assert max(quantum_ratios) < 1

# ---- charged particle on a ring: the b^2 term can break the bound ----
ring_flux, ring_potential = 0.35, 0.2
n_ring = np.arange(-12, 13)
hop = np.eye(25, k=1) + np.eye(25, k=-1)


def ring_energy(e_field, b_field, keep_square):
    kinetic = 0.5 * (n_ring - ring_flux - b_field)**2
    if not keep_square:
        kinetic = kinetic - 0.5 * b_field**2
    return np.linalg.eigvalsh(np.diag(kinetic)
                              - 0.5 * (ring_potential + e_field) * hop)[0]


ring = {}
for keep in (True, False):
    ee, bb, eb = response_from_energy(lambda x, y: ring_energy(x, y, keep), 1e-3)
    assert ee > 0 and bb > 0
    ring[keep] = (ee, bb, eb, eb**2 / (ee * bb))
assert ring[True][3] > 1 > ring[False][3]

# ---- CrI3 bilayer: rough typical inputs ----
e_ch = sc.e
k_B = sc.k / e_ch                          # eV/K
lattice, spacing = 6.9, 6.6                # angstrom
spins = 2                                  # Cr atoms per layer and cell
J, J_inter = 6.9e-3, 0.1e-3                # eV, intra- and interlayer exchange
mu = 3 * sc.physical_constants["Bohr magneton in eV/T"][0]
chi_background = 3.0                       # electric susceptibility at g = 0
modulation, mod_field = 0.05, 0.1          # relative change of J at 0.1 V/angstrom
band_gap, T_work, E_work = 1.2, 30.0, 0.01  # eV, K, V/angstrom
thickness = 2 * spacing
volume = math.sqrt(3) / 2 * lattice**2 * thickness
vol_si = volume * 1e-30
polarizability = sc.epsilon_0 / e_ch * 1e-10 * chi_background * volume
g_work = modulation * J / (polarizability * mod_field)


def spin_curve(x):
    """Reduced mean moment of a spin 3/2 and its slope."""
    norm = math.cosh(x) + math.cosh(x / 3)
    mean = (math.sinh(x) + math.sinh(x / 3) / 3) / norm
    square = (math.cosh(x) + math.cosh(x / 3) / 9) / norm
    return mean, square - mean**2


def equilibrium(T, g, E=0.0, B=0.0, start=(1.0, -1.0)):
    """Cell dipole, cell magnetic moment and the two layer moments."""
    s1, s2 = start
    kT = k_B * T
    for _ in range(4000):
        p = polarizability * (E + spins * g * (s1**2 - s2**2) / 2)
        n1 = spin_curve(((J + g * p) * s1 - J_inter * s2 + mu * B) / kT)[0]
        n2 = spin_curve(((J - g * p) * s2 - J_inter * s1 + mu * B) / kT)[0]
        change = abs(n1 - s1) + abs(n2 - s2)
        s1, s2 = n1, n2
        if change < 1e-16:
            break
    p = polarizability * (E + spins * g * (s1**2 - s2**2) / 2)
    return p, spins * mu * (s1 + s2), s1, s2


def measured_response(T, g, dE=2e-6, dB=2e-4):
    pe, me = [(u - v) / (2 * dE) for u, v in
              zip(equilibrium(T, g, E=dE)[:2], equilibrium(T, g, E=-dE)[:2])]
    pb, mb = [(u - v) / (2 * dB) for u, v in
              zip(equilibrium(T, g, B=dB)[:2], equilibrium(T, g, B=-dB)[:2])]
    return np.array([[pe, pb], [me, mb]])


def stiffness_data(T):
    s = equilibrium(T, 0.0)[2]
    slope = spin_curve((J + J_inter) * s / (k_B * T))[1]
    return s, k_B * T / slope, k_B * T / slope - J + J_inter


def stiffness_response(T, g):
    s, entropy_stiffness, _ = stiffness_data(T)
    diag, cross = spins * (entropy_stiffness - J), -spins * g * s
    K = np.array([[diag, spins * J_inter, cross],
                  [spins * J_inter, diag, cross],
                  [cross, cross, 1 / polarizability]])
    load = np.array([[0, spins * mu], [0, spins * mu], [1, 0]])
    return load.T @ np.linalg.solve(K, load)


def ratio_of(X):
    return X[0, 1] * X[1, 0] / (X[0, 0] * X[1, 1])


def si_values(X):
    chi_e = X[0, 0] * e_ch * 1e-20 / (vol_si * sc.epsilon_0)
    chi_m = sc.mu_0 * X[1, 1] * e_ch / vol_si
    alpha = sc.mu_0 * X[1, 0] * e_ch * 1e-10 / vol_si
    return chi_e, chi_m, alpha


table = []
for T in (10.0, T_work, 40.0):
    X = measured_response(T, g_work)
    assert np.allclose(X, stiffness_response(T, g_work), rtol=1e-4, atol=0)
    assert abs(X[0, 1] / X[1, 0] - 1) < 1e-4
    s, _, kappa = stiffness_data(T)
    predicted = 2 * spins * g_work**2 * s**2 * polarizability / kappa
    assert abs(ratio_of(X) / predicted - 1) < 1e-4 and ratio_of(X) < 1
    chi_e, chi_m, alpha = si_values(X)
    table.append((T, s, chi_m, alpha, math.sqrt(chi_e * chi_m) / sc.c))
    if T == T_work:
        X_work = X
chi_e, chi_m, alpha = si_values(X_work)
ceiling = math.sqrt(chi_e * chi_m) / sc.c
s_work, _, kappa_work = stiffness_data(T_work)

# the same numbers through atomic units, with eps0 = 1/4pi and mu0 = 4pi/c^2
unit = {k: sc.physical_constants["atomic unit of " + k][0] for k in
        ("electric polarizability", "magnetizability", "mag. dipole mom.",
         "electric field", "length")}
c_au = 1 / sc.fine_structure
vol_au = vol_si / unit["length"]**3
ee_au = X_work[0, 0] * e_ch * 1e-20 / unit["electric polarizability"] / vol_au
bb_au = X_work[1, 1] * e_ch / unit["magnetizability"] / vol_au
eb_au = (X_work[1, 0] * e_ch * 1e-10 * unit["electric field"]
         / unit["mag. dipole mom."] / vol_au)
assert abs(4 * math.pi * ee_au / chi_e - 1) < 1e-6
assert abs(4 * math.pi * bb_au / c_au**2 / chi_m - 1) < 1e-6
assert abs(4 * math.pi * eb_au / c_au / (sc.c * alpha) - 1) < 1e-6

# ---- approach to the instability and the far side of it ----
g_critical = math.sqrt(kappa_work / (2 * spins * polarizability * s_work**2))
approach = []
for target in (0.5, 0.9):
    X = measured_response(T_work, g_critical * math.sqrt(target))
    assert abs(ratio_of(X) - target) < 1e-3
    approach.append((target, ratio_of(X), si_values(X)))
kick = (s_work + 1e-3, -s_work + 1e-3)
end_stable = equilibrium(T_work, g_critical * math.sqrt(0.9), start=kick)
end_unstable = equilibrium(T_work, g_critical * math.sqrt(1.2), start=kick)
assert abs(end_stable[2] + end_stable[3]) < 1e-6
assert abs(end_unstable[2] + end_unstable[3]) > 0.05

# ---- spin correlations: Bethe lattice with three neighbours ----
levels = np.array([-1, -1 / 3, 1 / 3, 1])
T_order = 5 / 9 * (J + J_inter) / k_B
assert equilibrium(0.98 * T_order, 0.0)[2] > 0.1
assert equilibrium(1.02 * T_order, 0.0)[2] < 1e-6


def odd_growth(bond):
    """Growth of a small magnetic bias per step, in the disordered state."""
    M = np.exp(bond * np.outer(levels, levels) / (k_B * T_order))
    nu = np.ones(4) / 4
    for _ in range(200):
        raw = M @ nu**2
        nu = (raw + raw[::-1]) / (2 * raw.sum())
    step = 2 * M * nu[None, :] / (M @ nu**2).sum()
    odd = step[2:, 2:] - step[2:, 1::-1]
    return max(np.linalg.eigvals(odd).real)


bond = brentq(lambda x: odd_growth(x) - 1, 1.5e-3, 8e-3)


def bethe_layers(T, change=0.0, B=0.0):
    kT, s = k_B * T, [0.8, -0.8]
    nu = [np.exp(levels), np.exp(-levels)]
    M = [np.exp(bond * (1 + sign * change) * np.outer(levels, levels) / kT)
         for sign in (1, -1)]
    for _ in range(600):
        for k in (0, 1):
            w = np.exp((mu * B - J_inter * s[1 - k]) * levels / kT)
            nu[k] = M[k] @ (w * nu[k]**2)
            nu[k] = nu[k] / nu[k].sum()
            site = w * nu[k]**3
            s[k] = site @ levels / site.sum()
    return s


assert bethe_layers(0.95 * T_order)[0] > 0.1
assert abs(bethe_layers(1.1 * T_order)[0]) < 1e-6
dx, dB = 1e-4, 1e-3
slope_x = (sum(bethe_layers(T_work, dx)) - sum(bethe_layers(T_work, -dx))) / (2 * dx)
slope_b = (sum(bethe_layers(T_work, 0, dB))
           - sum(bethe_layers(T_work, 0, -dB))) / (2 * dB)
alpha_bethe = (sc.mu_0 * spins * mu * e_ch * slope_x * modulation
               / (mod_field * 1e10) / vol_si)
chi_m_bethe = sc.mu_0 * spins * mu * e_ch * slope_b / vol_si
assert alpha_bethe**2 * sc.c**2 < chi_background * chi_m_bethe

# ---- other neglected effects ----
electrons, mean_r2 = 2 * (2 * 24 + 6 * 53), 0.3   # per cell; angstrom^2, rough
chi_dia = (-sc.mu_0 * electrons / vol_si * e_ch**2 * mean_r2 * 1e-20
           / (6 * sc.m_e))
p_work, m_work = equilibrium(T_work, g_work, E=E_work)[:2]
nonlinear = m_work / (X_work[1, 0] * E_work) - 1
assert abs(nonlinear) < 0.05
assert E_work * thickness < band_gap

ps = 1e12
print(f"random quantum systems, largest ratio: {max(quantum_ratios):.4f}")
print(f"ring: flux {ring_flux} flux quanta, potential {ring_potential} (reduced units)")
for keep, name in ((True, "with b^2 term"), (False, "without b^2 term")):
    print(f"ring {name}: X_ee {ring[keep][0]:.4f}, X_bb {ring[keep][1]:.4f}, "
          f"X_eb {ring[keep][2]:.4f}, ratio {ring[keep][3]:.4f}")
print(f"CrI3 lattice constant: {lattice} angstrom; layer spacing: {spacing} angstrom")
print(f"bilayer thickness: {thickness / 10:.2f} nm")
print(f"cell volume: {volume:.1f} angstrom^3; Cr per layer and cell: {spins}")
print(f"intralayer exchange J: {J:.4f} eV; interlayer J_i: {J_inter:.4f} eV")
print(f"moment per Cr: {mu:.4e} eV/T")
print(f"assumed change of J: {100 * modulation:.0f} % at {mod_field * 100:.0f} MV/cm")
print(f"polarizability a: {polarizability:.3f} e angstrom^2/V")
print(f"coupling g: {g_work:.3e} eV/(e angstrom)")
print(f"mean-field ordering temperature: {T_order:.1f} K")
print(f"zero-temperature layer flip field J_i/mu: {J_inter / mu:.3f} T")
print(f"working temperature: {T_work:.0f} K; kT: {k_B * T_work:.5f} eV")
print(f"layer order s: {s_work:.4f}; stiffness kappa: {kappa_work:.5f} eV")
print(f"chi_e: {chi_e:.4f}; chi_m: {chi_m:.4e} (SI, dimensionless)")
print(f"alpha: {alpha * ps:.3f} ps/m; c*alpha: {sc.c * alpha:.4e}")
print(f"ceiling on alpha: {ceiling * ps:.1f} ps/m; on c*alpha: {sc.c * ceiling:.4f}")
print(f"alpha/ceiling: {alpha / ceiling:.4f}; squared ratio: {ratio_of(X_work):.3e}")
print(f"atomic units: X_ee {ee_au:.4f}, X_bb {bb_au:.4f}, X_eb {eb_au:.4f}")
for T, s, cm, al, top in table:
    print(f"T {T:.0f} K: s {s:.4f}, chi_m {cm:.3e}, alpha {al * ps:.3f} ps/m, "
          f"ceiling {top * ps:.1f} ps/m")
print(f"critical coupling / working coupling: {g_critical / g_work:.1f}")
for target, found, (ce, cm, al) in approach:
    print(f"stiffness ratio {target}: response ratio {found:.5f}, chi_e {ce:.2f}, "
          f"chi_m {cm:.4f}, alpha {al * ps:.0f} ps/m")
print(f"s1+s2 after a kick, stiffness ratio 1.2: "
      f"{end_unstable[2] + end_unstable[3]:.3f}")
print(f"working field: {E_work * 100:.0f} MV/cm")
print(f"polarization there: {p_work * e_ch * 1e-10 / vol_si * 100:.3f} uC/cm2")
print(f"mu0 M there: {sc.mu_0 * m_work * e_ch / vol_si:.3e} T")
print(f"nonlinear part of M there: {100 * nonlinear:.4f} %")
print(f"Bethe lattice, isolated layer matched to mean-field ordering temperature: bond {bond:.5f} eV "
      f"(mean field {J / 3:.5f} eV)")
print(f"Bethe lattice: s {bethe_layers(T_work)[0]:.4f}, chi_m {chi_m_bethe:.3e}, "
      f"alpha {alpha_bethe * ps:.3f} ps/m")
print(f"Bethe ceiling on alpha: "
      f"{math.sqrt(chi_background * chi_m_bethe) / sc.c * ps:.1f} ps/m")
print(f"rough mean square electron radius: {mean_r2} angstrom^2")
print(f"diamagnetic chi: {chi_dia:.2e}; share of chi_m: "
      f"{100 * abs(chi_dia) / chi_m:.2f} %")
print(f"demagnetizing correction to chi_m: {100 * chi_m / (1 + chi_m):.2f} %")
print(f"energy drop across bilayer: {E_work * thickness:.3f} eV; "
      f"rough gap: {band_gap} eV")
print(f"field at which the drop equals the gap: {100 * band_gap / thickness:.1f} MV/cm")
print("tests ok")
```

It prints:

```
random quantum systems, largest ratio: 0.9961
ring: flux 0.35 flux quanta, potential 0.2 (reduced units)
ring with b^2 term: X_ee 1.0838, X_bb 0.3292, X_eb 0.8422, ratio 1.9878
ring without b^2 term: X_ee 1.0838, X_bb 1.3292, X_eb 0.8422, ratio 0.4923
CrI3 lattice constant: 6.9 angstrom; layer spacing: 6.6 angstrom
bilayer thickness: 1.32 nm
cell volume: 544.3 angstrom^3; Cr per layer and cell: 2
intralayer exchange J: 0.0069 eV; interlayer J_i: 0.0001 eV
moment per Cr: 1.7365e-04 eV/T
assumed change of J: 5 % at 10 MV/cm
polarizability a: 9.023 e angstrom^2/V
coupling g: 3.823e-04 eV/(e angstrom)
mean-field ordering temperature: 45.1 K
zero-temperature layer flip field J_i/mu: 0.576 T
working temperature: 30 K; kT: 0.00259 eV
layer order s: 0.8042; stiffness kappa: 0.00978 eV
chi_e: 3.0010; chi_m: 4.5653e-03 (SI, dimensionless)
alpha: 7.294 ps/m; c*alpha: 2.1867e-03
ceiling on alpha: 390.4 ps/m; on c*alpha: 0.1170
alpha/ceiling: 0.0187; squared ratio: 3.490e-04
atomic units: X_ee 0.2388, X_bb 6.8222, X_eb 0.0238
T 10 K: s 0.9970, chi_m 1.067e-04, alpha 0.211 ps/m, ceiling 59.7 ps/m
T 30 K: s 0.8042, chi_m 4.565e-03, alpha 7.294 ps/m, ceiling 390.4 ps/m
T 40 K: s 0.5080, chi_m 2.078e-02, alpha 20.978 ps/m, ceiling 833.2 ps/m
critical coupling / working coupling: 53.5
stiffness ratio 0.5: response ratio 0.50000, chi_e 6.00, chi_m 0.0091, alpha 552 ps/m
stiffness ratio 0.9: response ratio 0.90000, chi_e 30.00, chi_m 0.0456, alpha 3703 ps/m
s1+s2 after a kick, stiffness ratio 1.2: 0.901
working field: 1 MV/cm
polarization there: 0.266 uC/cm2
mu0 M there: 7.295e-04 T
nonlinear part of M there: 0.0087 %
Bethe lattice, isolated layer matched to mean-field ordering temperature: bond 0.00336 eV (mean field 0.00230 eV)
Bethe lattice: s 0.9271, chi_m 1.575e-03, alpha 3.567 ps/m
Bethe ceiling on alpha: 229.3 ps/m
rough mean square electron radius: 0.3 angstrom^2
diamagnetic chi: -2.38e-05; share of chi_m: 0.52 %
demagnetizing correction to chi_m: 0.45 %
energy drop across bilayer: 0.132 eV; rough gap: 1.2 eV
field at which the drop equals the gap: 9.1 MV/cm
tests ok
```
